The Harris-Foulkes functional: stationarity and the sign of its error, part 1

(Sections cited here and not found follow in the second part.)

1. The situation

A Kohn-Sham calculation on a crystal or a molecule proceeds in cycles. One guesses an electron density n_in, builds from it the potential in which the electrons move, solves the one-electron equations, and fills the levels. The filled orbitals give a new density n_out, which differs from the guess unless the guess was already the answer. At every cycle before the last there are two densities on the table, and an energy is wanted. The eigenvalues are at hand, so their sum is the natural starting point, but it counts the electron-electron interaction wrongly and must be corrected. The correction can be evaluated with n_out, with n_in, or with a mixture, and these choices are guaranteed to agree only at self-consistency.

The choice that uses n_in alone is attractive. If n_in is a sum of atomic densities, the correction is built from known functions, and one diagonalization yields a total energy with no cycle at all. This is the Harris-Foulkes functional. It is useful only if it gives the right energy when the guess is right and if its error is of second order when the guess is slightly wrong. Whether that error has a definite sign is a separate question, and the answer turns out to be no.

2. A model with one variable

Take two sites and two electrons of opposite spin. The density is fixed by one number, x = n₁ − n₂. The one-electron Hamiltonian is a 2×2 matrix with diagonal elements +v and −v and off-diagonal elements −τ, with τ > 0. Its eigenvalues are ±s with s = (v² + τ²)^(1/2). Both electrons occupy the lower level, so the band energy, the sum of occupied eigenvalues, is

B(v) = −2 (v² + τ²)^(1/2)    (1)

The potential energy of the electrons is v n₁ − v n₂ = v x. A normalized eigenvector makes its eigenvalue stationary, so dB/dv is the expectation value of the derivative of the matrix, which is x:

x_out(v) = dB/dv = −2v/s    (2)

Let the external part of v be w, and let the interaction energy be ½κx², with κ of either sign. The interaction potential is its derivative κx, so an input x_in gives v_in = w + κ x_in. The hopping energy, which plays the part of the kinetic energy, is the band energy minus the potential energy: t = B − v x_out = −2s + 2v²/s = −2τ²/s. From (2), 1 − x_out²/4 = τ²/s², so t = −2τ(1 − x_out²/4)^(1/2), a function of x_out alone. The Kohn-Sham energy of the output state is

E_KS = t + w x_out + ½κ x_out² = B(v_in) − κ x_in x_out + ½κ x_out²    (3)

where t = B − (w + κx_in)x_out was inserted and w x_out cancelled. Completing the square, −κ x_in x_out + ½κ x_out² = ½κ(x_out − x_in)² − ½κ x_in², so

E_KS = E_HF + ½κ (x_out − x_in)²,    E_HF(x_in) = B(w + κ x_in) − ½κ x_in²    (4)

E_HF contains the band energy and the input only. It equals E_KS when x_out = x_in. Its derivative follows from (2) and the chain rule:

dE_HF/dx_in = κ x_out − κ x_in = κ (x_out − x_in)    (5)

which vanishes at self-consistency. Differentiating once more, with the response χ = dx_out/dv = −2τ²/s³ < 0,

d²E_HF/dx_in² = κ (χκ − 1)    (6)

For a repulsive interaction, κ > 0, both χκ² and −κ are negative and the self-consistent point is a maximum. For κ < 0 the product χκ is positive and the point is a minimum as long as χκ < 1. That inequality is the stability condition of the Kohn-Sham state itself. The energy t(x) + wx + ½κx² has second derivative (τ/2)(1 − x²/4)^(−3/2) + κ = s³/(2τ²) + κ = κ − 1/χ, and since χ < 0 the condition κ − 1/χ > 0 is the same as χκ < 1. So for any stable state the sign of the curvature of E_HF is opposite to the sign of κ.

Three limits test the model. For κ = 0, E_HF = B(w) for every input, which is exact for non-interacting electrons; every x_in is then stationary although only one is self-consistent, so a vanishing slope alone does not prove self-consistency. For τ → ∞ the density is rigid, χ → 0 and x_out → 0; E_KS does not depend on the input at all, while E_HF is in error by −½κ x_in². For τ → 0 the band energy becomes −2|v|, with a kink at v = 0 where the two levels cross; x_out jumps between +2 and −2 and (5) has no meaning there. A gap, or a temperature, is needed.

3. Conventions for real electrons

Gaussian units are used, with electron charge −e and mass m. There are N electrons and the system is spin-unpolarized. The index i runs over spin-orbitals, with occupations 0 ≤ f_i ≤ 1 and Σ f_i = N. The symbol v denotes a potential energy. The brackets mean ⟨a|b⟩ = ∫ a(r) b(r) d³r and ⟨a|K|b⟩ = ∫∫ a(r) K(r,r') b(r') d³r d³r' for real functions a and b. The Hartree energy and potential are

E_H[n] = (e²/2) ∫∫ n(r) n(r') / |r − r'| d³r d³r',    v_H(r) = e² ∫ n(r') / |r − r'| d³r'    (7)

so that ⟨n|v_H[n]⟩ = 2E_H[n]. With E_Hxc = E_H + E_xc,

v_Hxc(r) = δE_Hxc/δn(r),    K(r,r') = δv_Hxc(r)/δn(r') = e²/|r − r'| + f_xc(r,r')    (8)

K is a second functional derivative and is therefore symmetric, ⟨a|K|b⟩ = ⟨b|K|a⟩. It depends on the density through f_xc and is written K[n] when that matters.

The first assumption is that E_xc is an explicit functional of the density, twice differentiable at the densities used. In the local density approximation (LDA), E_xc = ∫ n ε_xc(n) d³r, v_xc = d(nε_xc)/dn and f_xc(r,r') = f_xc(n(r)) δ(r − r') with f_xc(n) = d²(nε_xc)/dn². The exchange part of f_xc diverges as n^(−2/3) at low density, so n must be positive and a variation δn must stay bounded by a multiple of n, in the tails as well.

An input density defines the potential and the eigenvalue problem,

v_in = v_ext + v_Hxc[n_in],    (−ħ²∇²/2m + v_in) ψ_i = ε_i ψ_i,    n_out = Σ f_i |ψ_i|²    (9)

At zero temperature the lowest N levels have f_i = 1. At temperature T > 0 the occupations are f_i = 1/(1 + exp[(ε_i − μ)/k_BT]), with μ fixed by Σ f_i = N, and the energies become Mermin free energies through the entropy

S = −k_B Σ [f_i ln f_i + (1 − f_i) ln(1 − f_i)]    (10)

At T = 0 the term TS is absent, so one set of formulas covers both cases. For any orthonormal orbitals and any occupations that sum to N, with density n, the Kohn-Sham free energy is

F_KS = T_s − TS + ⟨v_ext|n⟩ + E_Hxc[n] + E_ii,    T_s = Σ f_i ⟨ψ_i| −ħ²∇²/2m |ψ_i⟩    (11)

where E_ii is the ion-ion energy. The ground state, of density n₀ and free energy F₀, minimizes (11). The orbitals and occupations of (9) are admissible trial values, so the number obtained from them, written F_KS[n_out], obeys F_KS[n_out] ≥ F₀ for every input when F₀ is the global minimum. Self-consistency means n_out = n_in. The ground-state density n₀ is self-consistent, but it need not be the only such density: the two-site model with τ = 1, κ = −2 and w = 0.05 has three self-consistent points. Below, the self-consistent point meant is n₀. The residual and the band free energy are

Δ = n_out − n_in,    F_band = Σ f_i ε_i − TS    (12)

4. From the band energy to the functional

Multiply the eigenvalue equation in (9) by f_i ψ_i*, integrate, and sum over i. The potential term gives Σ f_i ∫ |ψ_i|² v_in = ⟨v_in|n_out⟩, so

T_s = Σ f_i ε_i − ⟨v_in|n_out⟩    (13)

The density here is n_out because the orbitals are the output orbitals, and the potential is v_in because that is the potential they were solved in. Insert (13) into (11) and split v_in = v_ext + v_Hxc[n_in]. The terms ⟨v_ext|n_out⟩ cancel:

F_KS[n_out] = F_band − ⟨v_Hxc[n_in]|n_out⟩ + E_Hxc[n_out] + E_ii    (14)

This is exact and is the counterpart of (3). To remove n_out, expand E_Hxc[n_out] about n_in along the straight line n_t = n_in + tΔ. Let φ(t) = E_Hxc[n_t]. By the definitions (8), φ'(t) = ⟨v_Hxc[n_t]|Δ⟩ and φ''(t) = ⟨Δ|K[n_t]|Δ⟩. Integration by parts gives ∫₀¹ (1 − t) φ'' dt = [(1 − t)φ']₀¹ + ∫₀¹ φ' dt = −φ'(0) + φ(1) − φ(0), that is

E_Hxc[n_out] = E_Hxc[n_in] + ⟨v_Hxc[n_in]|n_out − n_in⟩ + R    (15)

R = ∫₀¹ (1 − t) ⟨Δ|K[n_in + tΔ]|Δ⟩ dt    (16)

In LDA the line n_t = (1 − t)n_in + t n_out is positive when both ends are, so (16) is well defined. Put (15) into (14). The term +⟨v_Hxc[n_in]|n_out⟩ of (15) cancels the term −⟨v_Hxc[n_in]|n_out⟩ of (14), and what remains is

F_KS[n_out] = F_HF[n_in] + R,    F_HF[n_in] = F_band − ⟨v_Hxc[n_in]|n_in⟩ + E_Hxc[n_in] + E_ii    (17)

Separating Hartree from exchange-correlation and using ⟨n|v_H⟩ = 2E_H, so that −2E_H + E_H = −E_H, gives the usual form:

F_HF[n_in] = Σ f_i ε_i − TS − E_H[n_in] − ∫ n_in v_xc[n_in] d³r + E_xc[n_in] + E_ii    (18)

The output density has disappeared from view, though it still acts through the eigenvalues. The middle terms are the double-counting corrections. Their origin is easiest to see at self-consistency, where n_in = n_out = n. Each eigenvalue contains the repulsion of its electron by the whole charge cloud, so the sum over electrons counts each pair twice and contains 2E_H; one E_H is subtracted. The exchange-correlation energy is not quadratic in n, so the eigenvalue sum contains ∫ n v_xc, which is not a simple doubling. It is removed whole and E_xc is put back. Away from self-consistency the eigenvalue sum contains ⟨v_Hxc[n_in]|n_out⟩ while ⟨v_Hxc[n_in]|n_in⟩ is subtracted, and the difference is the linear term of (15). For LDA exchange nε_x ∝ n^(4/3), so ∫ n v_x = (4/3)E_x and the correction is −E_x/3, a positive number.

Two limits check (16) and (17). If E_xc = 0, K does not depend on t, ∫₀¹(1 − t)dt = ½, and R = ½⟨Δ|K|Δ⟩ = E_H[Δ], the electrostatic self-energy of the residual charge, which is non-negative. This is the analogue of ½κ(x_out − x_in)² in (4). In general, replacing K[n_t] by K[n_in] gives

R = ½⟨Δ|K[n_in]|Δ⟩ + O(Δ³)    (19)

The second limit is Δ = 0, where the integrand of (16) vanishes for every t. Then R = 0 and the two functionals agree at any self-consistent density; at the ground state, n_in = n_out = n₀,

F_HF[n₀] = F_KS[n₀] = F₀    (20)

This is the first of the two claims. It can also be read directly: setting n_in = n_out in (14) and in (17) makes them the same expression.

One detail concerns the zero of the potential. If a constant c is added to v_Hxc[n_in] wherever it appears in (17), every eigenvalue moves by c and F_band changes by cN, while the double-counting term changes by −c∫ n_in. The result is unchanged only if ∫ n_in = N. For an input with the wrong electron number, v_Hxc must be the actual derivative of the E_Hxc in use, with no added constant.

5. How the band energy responds to the potential

The slope of F_HF needs the generalization of (2): for a small change δv of the potential at fixed N,

δF_band = ⟨n_out|δv⟩    (21)

This requires the second assumption, that F_band is differentiable in v.

Take T = 0 first, with a gap between the highest occupied and the lowest empty level. For a non-degenerate level, vary ε_i = ⟨ψ_i|h|ψ_i⟩, with h the operator in (9). The terms with δψ_i give ε_i δ⟨ψ_i|ψ_i⟩ = 0 because hψ_i = ε_iψ_i and the norm is fixed, so δε_i = ∫|ψ_i|²δv, the Hellmann-Feynman result. For a degenerate set the first-order shifts are the eigenvalues of the matrix of δv within the set, and their sum is its trace, Σ∫|ψ_i|²δv. Because of the gap, a degenerate set is either wholly occupied or wholly empty, and a small δv does not change which levels are occupied. Summing over occupied levels gives (21). Without a gap a partly filled degenerate set contributes only its lowest few shifts, which is not linear in δv. This is the kink of the two-site model at τ = 0.

At T > 0 the occupations change too, and the entropy term is what cancels their effect. Let x_i = (ε_i − μ)/k_BT. Then ln f_i = −ln(1 + e^(x_i)) and ln(1 − f_i) = x_i − ln(1 + e^(x_i)), so

f ln f + (1 − f) ln(1 − f) = −ln(1 + e^x) + (1 − f)x = −ln(1 + e^(−x)) − f x

where ln(1 + e^x) = x + ln(1 + e^(−x)) was used. Multiplying by k_BT and summing, −TS = −k_BT Σ ln(1 + e^(−x_i)) − Σ f_i ε_i + μN, and therefore

F_band = μN − k_BT Σ ln(1 + exp[−(ε_i − μ)/k_BT])    (22)

Regard the right side as a function of μ and of the ε_i. Its derivative with respect to ε_i is e^(−x_i)/(1 + e^(−x_i)) = f_i, and its derivative with respect to μ is N − Σ f_i = 0. The shift of the Fermi level therefore drops out and δF_band = Σ f_i δε_i. Degenerate levels share one value of f, so again only the trace of δv in the set enters, and (21) follows with no gap required. If TS is left out while fractional occupations are kept, the variation of Σ f_i ε_i has the extra term Σ ε_i δf_i, which is in general not zero, and then neither (21) nor the stationarity below holds.

As a limit, take δv = c, a constant. All levels and μ shift by c, the x_i are unchanged, and (22) changes by cN = ⟨n_out|c⟩, as (21) says.

6. Stationarity

Vary n_in → n_in + δn in (17). The potential changes by δv = Kδn, with K = K[n_in]. The three density-dependent terms change as follows. By (21), δF_band = ⟨n_out|K|δn⟩. The product −⟨v_Hxc|n_in⟩ changes through both factors, by −⟨v_Hxc|δn⟩ − ⟨n_in|K|δn⟩. By (8), δE_Hxc = ⟨v_Hxc|δn⟩. The terms in ⟨v_Hxc|δn⟩ cancel and

δF_HF = ⟨n_out − n_in|K[n_in]|δn⟩,    δF_HF/δn_in(r) = ∫ K(r,r') Δ(r') d³r'    (23)

At self-consistency Δ = 0 and the first variation vanishes for every δn. This is the second claim. Apart from the differentiability condition of section 3, nothing restricts δn: it need not come from orbitals, and it need not conserve ∫ n_in, because the electron number is imposed on the occupations and not on the input. With K → κ, (23) is (5).

The converse is weaker. A stationary point has KΔ = 0, which forces Δ = 0 only if K has no null vector. A pure Coulomb kernel has none among localized charges, because E_H[Δ] > 0 for Δ ≠ 0, but the kernel with f_xc changes sign (section 8) and can have one.

The reason behind (23) is clearer if potential and density are treated as independent. Define

Φ[v, n] = F_band[v] − ⟨v − v_ext|n⟩ + E_Hxc[n] + E_ii    (24)

By (21) and (8), δΦ/δv = n_out[v] − n and δΦ/δn = v_Hxc[n] − (v − v_ext). Both vanish at the self-consistent pair. Setting n = n_out[v] with v = v_in reproduces (14), and setting v = v_ext + v_Hxc[n] reproduces (17). The two energies are Φ restricted to two different surfaces through the same stationary point, so both are stationary there. Only the first surface consists of trial states of the variational principle.

Equation (21) also gives the force. Let an ion coordinate X change, with a basis that does not depend on X. Then v_ext changes explicitly and n_in may change with X, so dF_HF/dX = ⟨n_out|∂v_ext/∂X⟩ + ⟨Δ|K|∂n_in/∂X⟩ + ∂E_ii/∂X. At self-consistency the middle term vanishes. Away from it, the first term carries n_out and not n_in, and the middle term must be kept if the force is to be the derivative of the energy.

All steps so far survive in a fixed finite basis. Equation (13) holds because the projected eigenvalue equation may be multiplied by its own eigenvector, and (21) holds for the eigenvalues of a matrix. For spin-polarized systems n and v carry a spin index and K is a 2×2 matrix. For gradient approximations K contains derivatives but is still symmetric. For functionals that depend on orbitals, such as those with exact exchange, n_in alone does not define the Hamiltonian; the derivation goes through with an input density matrix in place of n_in, but a sum of atomic densities is then not enough.

7. Second order

Stationarity says the error is quadratic; its size needs the response of n_out. Write δn_out = χ₀δv for a change δv about the self-consistent potential, with matrix elements v_ij = ∫ψ_i* δv ψ_j. First-order perturbation theory gives δψ_i = Σ_(j≠i) ψ_j v_ji/(ε_i − ε_j). The orbital part of δn_out is Σ_i f_i(ψ_i*δψ_i + ψ_iδψ_i*). Exchanging the labels i and j in the complex-conjugate half turns f_i/(ε_i − ε_j) into −f_j/(ε_i − ε_j), so the two halves combine. The occupation part is Σ δf_i|ψ_i|² with δf_i = f'_i (v_ii − δμ) and f'_i = ∂f/∂ε = −f_i(1 − f_i)/k_BT. Together,

δn_out = Σ_(i≠j) L_ij ψ_i*ψ_j v_ji + Σ_i f'_i (v_ii − δμ)|ψ_i|²,    L_ij = (f_i − f_j)/(ε_i − ε_j)    (25)

For degenerate pairs L_ij is replaced by its limit f'_i. To see this, choose the degenerate orbitals to diagonalize δv, so that only the occupation term acts within the set, and transform back. The condition Σδf_i = 0 fixes δμ = Σ f'_i v_ii / Σ f'_i. Multiply (25) by δv and integrate. Because Σ f'_i(v_ii − δμ) = 0, the factor v_ii in the last term may be replaced by v_ii − δμ:

⟨δv|χ₀|δv⟩ = Σ_(i≠j) L_ij |v_ij|² + Σ_i f'_i (v_ii − δμ)² ≤ 0    (26)

The sign holds because f decreases with ε, so L_ij ≤ 0 and f'_i ≤ 0. By (21), χ₀ is the second derivative of F_band with respect to v, so it is symmetric. For constant δv = c the off-diagonal elements vanish and δμ = c, so χ₀c = 0, as it must at fixed N. With a gap at T = 0 the last sum is absent and only occupied-empty pairs contribute.

Now follow the path n_in = n₀ + λδn, with K = K[n₀], δv = Kδn and δn_out = χ₀δv. The residual is Δ = λ(δn_out − δn) + O(λ²). By (23), dF_HF/dλ = ⟨Δ|K[n_in]|δn⟩ = λ⟨δn_out − δn|K|δn⟩ + O(λ²); the change of K along the path multiplies Δ and so enters only at order λ². Integrating from 0 to λ,

F_HF − F₀ = (λ²/2) ⟨δn_out − δn|K|δn⟩ = (λ²/2) [⟨δv|χ₀|δv⟩ − ⟨δn|K|δn⟩] + O(λ³)    (27)

The curvature operator is Kχ₀K − K, the generalization of (6). Add R = (λ²/2)⟨δn_out − δn|K|δn_out − δn⟩ from (19). The sum of the kets δn and δn_out − δn is δn_out, so

F_KS[n_out] − F₀ = (λ²/2) ⟨δn_out − δn|K|δn_out⟩ = (λ²/2) [⟨δn_out|K|δn_out⟩ − ⟨δv|χ₀|δv⟩] + O(λ³)    (28)

where ⟨δn|K|δn_out⟩ = ⟨δv|δn_out⟩ = ⟨δv|χ₀|δv⟩ was used. Expression (28) is non-negative at a stable minimum, by the variational statement after (11). Expression (27) has a first term that is never positive and a second term whose sign is opposite to that of ⟨δn|K|δn⟩. In the rigid limit χ₀ → 0, (28) vanishes and (27) becomes −(λ²/2)⟨δn|K|δn⟩, as in the two-site model at τ → ∞.

The same operators govern the mixing cycle. Linear mixing, n_in → n_in + αΔ, maps the error δn to [1 − α(1 − χ₀K)]δn, and the curvature operator can be written Kχ₀K − K = −K(1 − χ₀K). By (23) and (19), a small mixing step changes F_HF by α⟨Δ|K|Δ⟩ ≈ 2αR. F_HF therefore rises during the cycle when ⟨Δ|K[n_in]|Δ⟩ > 0 and falls when it is negative, and a line search on it has no fixed direction. The sign of this quantity is that of R only when the O(Δ³) terms of (19) are negligible; in the aluminium model of section 9 with r_c changed to 1.3 a₀, the uniform input has R = −12 meV while ⟨Δ|K|Δ⟩ = +33 meV.

F_HF equals the Kohn-Sham energy at self-consistency and is stationary there, so its error is of second order, with curvature operator Kχ₀K − K. What remains is to find the sign of that curvature in the uniform gas and to test the results numerically on a model of aluminium and on a LiF molecule.
